# Error in Pb 6p spin-orbit splitting from scalar-relativistic partial waves: test program

```python
# Pb 6p spin-orbit splitting: Dirac versus scalar-relativistic (SR) partial waves. Rydberg units.
# P = r*large component, F = c*Q (Q = r*small), M = 1+(E-V)/c^2, b = 2Z/c^2, xi = V'/(c^2 M^2 r).
# Form a_k[P] = int (P'+kP/r)^2/M + (l(l+1)-k(k+1))P^2/(M r^2) + V P^2 is affine in k;
# k=-1: SR (Koelling-Harmon), k=+1: p1/2, k=-2: p3/2.  Levels solve lambda_n(E) = E.
# Under test: exponents P~r^s, s^2 = kappa^2-(Z alpha)^2 or l(l+1)+1-(Z alpha)^2; dE/dk = -zeta,
# zeta = int xi P^2; second-order sum; cost of forcing the SR shape inside r0 << b,
# dE = P(r0)^2 (d/b) 2g/(2g+d), d = (s-g)^2/(2s), g = p1/2 exponent, s = SR exponent;
# Rayleigh-Ritz bounds when P inside R is restricted to a span of partial waves.
import math
from types import SimpleNamespace
import numpy as np
import sympy as sp
from scipy.constants import fine_structure as alpha, physical_constants as pc
from scipy.interpolate import BSpline, CubicSpline
from scipy.integrate import solve_ivp
from scipy.linalg import eigh
from pyscf.dft import libxc

Z = 82; c2 = (2 / alpha) ** 2; b = 2 * Z / c2; SIGMA = -12000.0; R = 2.5
EV = pc['Rydberg constant times hc in eV'][0]
Rn = 1.2e-15 * 208 ** (1 / 3) / pc['Bohr radius'][0]

# operator identity after eliminating the small component (m = 1/M, l = 1)
rs = sp.symbols('r', positive=True); Pf = sp.Function('P')(rs); m = sp.Function('m')(rs)
for kap in (1, -2):
    Ff = m * (Pf.diff(rs) + kap * Pf / rs)
    sr = -(m * Pf.diff(rs)).diff(rs) + 2 * m * Pf / rs**2 + m.diff(rs) * Pf / rs
    assert sp.simplify(-(Ff.diff(rs) - kap * Ff / rs) - sr + (kap + 1) * m.diff(rs) * Pf / rs) == 0

def make_basis(rmin, rmax, xt, ut, special, deg=7, nq=9):
    pts = [math.log(v) for v in [rmin] + special + [rmax]]
    knots = [pts[0]] * (deg + 1); bp = [pts[0]]
    for i in range(len(pts) - 1):
        ua, ub = np.interp(pts[i:i + 2], xt, ut); n = max(2, math.ceil(ub - ua))
        inner = list(np.interp(np.linspace(ua, ub, n + 1)[1:-1], ut, xt))
        bp += inner + [pts[i + 1]]
        knots += inner + [pts[i + 1]] * (deg + 1 if i == len(pts) - 2 else deg)
    g, gw = np.polynomial.legendre.leggauss(nq); bp = np.array(bp); h = np.diff(bp)[:, None] / 2
    x = (bp[:-1, None] + h * (g + 1)).ravel(); wx = (h * gw).ravel(); r = np.exp(x); w = wx * r
    spl = BSpline(np.array(knots), np.eye(len(knots) - deg - 1), deg)
    B = spl(x)[:, 1:-1]; dB = spl(x, nu=1)[:, 1:-1] / r[:, None]
    scale = 1 / np.sqrt((w / (1 + b / r)) @ dB**2 - SIGMA * (w @ B**2))
    B = B * scale; dB = dB * scale; joint = {}
    for v in special:
        row = spl(math.log(v))[1:-1]; joint[v] = int(np.argmax(row)); assert abs(row.max() - 1) < 1e-10
    return SimpleNamespace(x=x, r=r, w=w, wx=wx, B=B, dB=dB, S=B.T @ (w[:, None] * B), scale=scale, joint=joint)

def form(bas, B, dB, V, l, k, E):
    M = 1 + (E - V) / c2; D = dB + k * B / bas.r[:, None]; extra = l * (l + 1) - k * (k + 1)
    A = D.T @ ((bas.w / M)[:, None] * D) + B.T @ ((bas.w * (V + extra / (M * bas.r**2)))[:, None] * B)
    return A, D, M, extra

def solve(bas, V, l, k, E, index=None, T=None, target=None, iters=3):
    B, dB, S = (bas.B, bas.dB, bas.S) if T is None else (bas.B @ T, bas.dB @ T, T.T @ bas.S @ T)
    n = S.shape[0]
    for _ in range(iters):
        A, D, M, extra = form(bas, B, dB, V, l, k, E)
        if target is None:
            v = eigh(S, A - SIGMA * S, subset_by_index=[n - 1 - index] * 2)[1][:, 0]
        else:
            mu, vec = eigh(S, A - SIGMA * S)
            j = int(np.argmax(np.abs(vec.T @ (T.T @ (bas.S @ target))) / np.sqrt(np.maximum(mu, 1e-12))))
            v = vec[:, j]; index = n - 1 - j
        v = v / math.sqrt(v @ S @ v); lam = v @ A @ v; P = B @ v; DP = D @ v
        q = bas.w @ ((DP**2 + extra * P**2 / bas.r**2) / (c2 * M**2))
        E += (lam - E) / (1 + q)
    s = 1 / math.sqrt(1 + q)
    return SimpleNamespace(E=E, lam=lam, c=v * s, P=P * s, F=DP / M * s, dP=dB @ v * s, index=index)

# self-consistent Dirac LDA atom; u = r*(V + 2Z/r)
g0 = make_basis(1e-6, 45.0, [-14, -7, 4], [0, 17.5, 17.5 + 11 / 0.15], [])
levels = []
for l, count in ((0, 6), (1, 5), (2, 3), (3, 1)):
    for i in range(count):
        occ = 2.0 if (l, i) == (1, 4) else 2.0 * (2 * l + 1)
        levels += [[l, k, i, occ * abs(k) / (2 * l + 1), 0.0] for k in ([-1] if l == 0 else [l, -l - 1])]
u = 2 * (Z - 1) * (1 - 1 / (1 + 0.53625 * g0.r / (0.8853 * Z ** (-1 / 3))) ** 2)
wt = np.sqrt(g0.wx) * np.exp(-g0.r / 3); us, fs = [], []
for it in range(80):
    V = (u - 2 * Z) / g0.r; dens = 0
    for lv in levels:
        s = solve(g0, V, lv[0], lv[1], lv[4], index=lv[2], iters=3 if it == 0 else 1)
        lv[4] = s.E; dens = dens + lv[3] * (s.P**2 + s.F**2 / c2)
    qin = CubicSpline(g0.x, dens * g0.r).antiderivative()(g0.x)
    iout = CubicSpline(g0.x, dens).antiderivative()(g0.x)
    vxc = 2 * np.ravel(libxc.eval_xc('lda,vwn', dens / (4 * np.pi * g0.r**2), spin=0, deriv=1)[1][0])
    f = 2 * (qin + g0.r * (iout[-1] - iout)) + g0.r * vxc - u
    res = np.linalg.norm(wt * f)
    if res < 1e-6: break
    us = (us + [u])[-7:]; fs = (fs + [f])[-7:]
    if it >= 4:
        dF = np.array([fs[-1] - a for a in fs[:-1]]).T; dU = np.array([us[-1] - a for a in us[:-1]]).T
        th = np.linalg.lstsq(wt[:, None] * dF, wt * f, rcond=1e-10)[0]
        u, f = u - dU @ th, f - dF @ th
    u = u + 0.3 * f
assert res < 1e-6 and abs(qin[-1] - Z) < 1e-4
uspl = CubicSpline(g0.x, u); xlo = math.log(1e-5); ulo = float(uspl(xlo))
screen = lambda x, nu=0: np.where(x > xlo, uspl(np.maximum(x, xlo), nu), ulo * np.exp(np.minimum(x, xlo) - xlo))

radii = [4e-5, Rn, b, 0.01, 0.05, 0.25, 1.0, R]
g = make_basis(1e-8, 40.0, [-19, -8, -4, 4], [0, 22, 42, 122], radii); r = g.r; nb = g.S.shape[0]
U = screen(g.x) - 2 * Z; V = U / r; za = Z * alpha
print(f"Z = {Z}, Z alpha = {za:.5f}, c = {math.sqrt(c2):.4f}, b = {b:.4e} bohr")
print(f"R = {R} bohr, nuclear radius Rn = {Rn:.4e} bohr, SCF electrons = {qin[-1]:.5f}")
for k, nm in ((1, '2p1/2'), (-2, '2p3/2')):
    ex = c2 / 2 * ((1 + (za / (2 - abs(k) + math.sqrt(k * k - za**2)))**2) ** -0.5 - 1)
    E = solve(g, -2 * Z / r, 1, k, 0.0, index=0, iters=5).E
    assert abs(E / ex - 1) < 1e-7; print(f"bare nucleus {nm}: splines {E:.5f}, Sommerfeld {ex:.5f} Ry")

def shoot(k, E):
    def rhs(x, y):
        rr = math.exp(x); uu = (float(uspl(x)) if x > xlo else ulo * math.exp(x - xlo)) - 2 * Z
        rM = rr + (rr * E - uu) / c2
        return [-k * y[0] + rM * y[1], k * y[1] + (uu - rr * E + (2 - k * (k + 1)) / rM) * y[0]]
    o, i = (solve_ivp(rhs, (math.log(r0), math.log(R)), y0, method='DOP853', rtol=1e-10, atol=1e-12).y[:, -1]
            for r0, y0 in ((1e-8, [1.0, 1 / b]), (40.0, [1.0, -math.sqrt(-E)])))
    return o[1] / o[0] - i[1] / i[0]

st = {}; expo = {1: math.sqrt(1 - za**2), -1: math.sqrt(3 - za**2), -2: math.sqrt(4 - za**2)}
i1, i2 = np.searchsorted(r, 5e-6), np.searchsorted(r, 1e-5)
for k, nm in ((1, '6p1/2'), (-1, '6p SR'), (-2, '6p3/2')):
    s = st[k] = solve(g, V, 1, k, -0.3, index=4)
    a, d = shoot(k, s.E - 1e-4), shoot(k, s.E + 1e-4); Eo = s.E - 1e-4 + 2e-4 * a / (a - d)
    slope = r[i1] * s.dP[i1] / s.P[i1]
    assert abs(Eo - s.E) < 3e-6 and abs(slope - expo[k]) < 0.02
    print(f"{nm}: E = {s.E:.6f} Ry (ODE {Eo:.6f}); exponent {expo[k]:.4f}, numerical {slope:.4f}")
ratio = st[1].F[i1] / st[1].P[i1] / math.sqrt(c2)
assert abs(ratio / ((1 + expo[1]) / za) - 1) < 0.02
print(f"p1/2 Q/P near origin: formula {(1 + expo[1]) / za:.4f}, numerical {ratio:.4f}")
Esr = st[-1].E; split = st[-2].E - st[1].E
xi = (screen(g.x, 1) - U) / r**3 / (c2 * (1 + (Esr - V) / c2) ** 2); zd = g.w * xi * st[-1].P**2; zeta = zd.sum()
dEdk = (solve(g, V, 1, -0.98, Esr, index=4).E - solve(g, V, 1, -1.02, Esr, index=4).E) / 0.04
assert abs(-dEdk / zeta - 1) < 1e-4
err1 = (Esr - 2 * zeta - st[1].E, Esr + zeta - st[-2].E)
print(f"zeta = {1e3 * zeta:.4f} mRy, -dE/dk = {-1e3 * dEdk:.4f} mRy")
print(f"share of zeta: r<b {zd[r < b].sum() / zeta:.4f}, r<0.05 bohr {zd[r < 0.05].sum() / zeta:.4f}, r>R {zd[r > R].sum() / zeta:.5f}")
print(f"Dirac splitting = {1e3 * split:.3f} mRy = {split * EV:.4f} eV")
print(f"first order 3 zeta = {3e3 * zeta:.3f} mRy = {3 * zeta * EV:.4f} eV, error {100 * (3 * zeta / split - 1):+.2f} %")
print(f"first-order level errors: p1/2 {1e3 * err1[0]:+.3f}, p3/2 {1e3 * err1[1]:+.3f} mRy")

# second order in (k+1) at frozen M: sum over SR states versus finite difference
A1 = form(g, g.B, g.dB, V, 1, -1, Esr)[0]; so = form(g, g.B, g.dB, V, 1, 0, Esr)[0] - A1
mu, vec = eigh(g.S, A1 - SIGMA * g.S); mu, vec = mu[::-1], vec[:, ::-1]
v6 = vec[:, 4] / math.sqrt(mu[4]); den = mu / mu[4] - 1; den[4] = np.inf
term = (vec.T @ so @ v6) ** 2 / den; gap = 1 / np.maximum(mu, 1e-14) - 1 / mu[4]
lam = [solve(g, V, 1, -1 + h, Esr, index=4, iters=1).lam for h in (-0.05, 0, 0.05)]
E2fd = (lam[0] - 2 * lam[1] + lam[2]) / (2 * 0.05**2)
assert abs(term.sum() / E2fd - 1) < 2e-3
print(f"second-order coefficient: sum {1e3 * term.sum():.4f}, finite difference {1e3 * E2fd:.4f} mRy")
print("p1/2 second order from 2p,3p,4p,5p (mRy): " + " ".join(f"{4e3 * t:+.3f}" for t in term[:4]))
for lo, hi in ((0, 2), (2, 20), (20, 1e3), (1e3, np.inf)):
    print(f"p1/2 second order, states {lo:g} to {hi:g} Ry above: {4e3 * term[(gap > lo) & (gap <= hi)].sum():+.3f} mRy")
print(f"p1/2 beyond second order: {1e3 * (-err1[0] - 4 * term.sum()):+.3f} mRy")

# uniform finite nucleus in the same screening
Vf = np.where(r < Rn, V + 2 * Z / r - Z * (3 - (r / Rn) ** 2) / Rn, V)
fn = {k: solve(g, Vf, 1, k, st[k].E, index=4, iters=2) for k in (1, -2)}
sl = [math.log(y[i2] / y[i1]) / math.log(r[i2] / r[i1]) for y in (fn[1].P, fn[1].F)]
assert abs(sl[0] - 2) < 0.02 and abs(sl[1] - 1) < 0.02
print(f"finite nucleus p1/2 exponents: P {sl[0]:.4f}, Q {sl[1]:.4f}; splitting change {1e3 * (fn[-2].E - fn[1].E - split):+.4f} mRy")

def restricted(waves, r0):
    j = g.joint[r0]; W = np.array(waves).T.copy(); W[j + 1:] = 0
    W /= np.sqrt(np.einsum('ia,ij,ja->a', W, g.S, W)); ev, rot = eigh(W.T @ g.S @ W)
    T = np.hstack([W @ rot / np.sqrt(ev), np.eye(nb)[:, j + 1:]])
    out = [solve(g, V, 1, k, st[k].E, T=T, target=st[k].c) for k in (1, -2)]
    return out[0].E - st[1].E, out[1].E - st[-2].E, out[0].index, out[1].index

def row(name, e):
    d = split + e[1] - e[0]
    print(f"{name}: {e[2]}{e[3]} {1e3 * e[0]:+.4f} {1e3 * e[1]:+.4f} {1e3 * d:.3f} {100 * (d / split - 1):+.2f}")

print("columns: lower roots(j=1/2,3/2), err p1/2, err p3/2, splitting (mRy), error (%)")
scan = [restricted([st[-1].c], r0) for r0 in radii]
for r0, e in zip(radii, scan): row(f"SR shape inside {r0:.3e} bohr", e)
for a, d in zip(scan[:3], scan[1:4]):
    assert a[2:] == d[2:] == (4, 4) and -1e-9 < a[0] < d[0] and -1e-9 < a[1] < d[1] + 1e-9
gam, ss = expo[1], expo[-1]; delta = (ss - gam) ** 2 / (2 * ss)
for i in (0, 1):
    j = g.joint[radii[i]]; P0 = st[1].c[j] * g.scale[j]; pred = P0**2 * delta / b * 2 * gam / (2 * gam + delta)
    assert abs(scan[i][0] / pred - 1) < 0.02 + 2 * radii[i] / b   # neglected terms are O(r0/b)
    print(f"r0 = {radii[i]:.3e}: |P| = {abs(P0):.4e} bohr^-1/2, formula {pred:.4e}, numerical {scan[i][0]:.4e} Ry")
print(f"log-derivative penalty d = {delta:.5f}")

def partial_wave(k, eps):
    j = g.joint[R]; H = form(g, g.B, g.dB, V, 1, k, eps)[0] - eps * g.S; v = np.zeros(nb)
    v[j] = 1; v[:j] = np.linalg.solve(H[:j, :j], -H[:j, j]); return v

offsets = [0.0, 2.0, 6.0, 14.0]; pw = [partial_wave(-1, Esr + o) for o in offsets]; jR = g.joint[R]
assert np.allclose((g.B @ pw[0] * st[-1].c[jR])[r < 1], st[-1].P[r < 1], atol=1e-6)
cores = [solve(g, V, 1, -1, Esr + gap[i], index=i) for i in range(4)]; cw = [s.c for s in cores]
print("SR 2p..5p levels (Ry): " + " ".join(f"{s.E:.3f}" for s in cores))
print("partial-wave energies above SR 6p (Ry): " + " ".join(f"{o:g}" for o in offsets))
for name, base in (("SR x", []), ("5p + SR x", cw[3:]), ("2p-5p + SR x", cw)):
    prev = None
    for n in range(1, 5):
        e = restricted(base + pw[:n], R); row(f"{name}{n}", e)
        if len(base) == 4: assert e[2:] == (4, 4) and min(e[:2]) > -1e-8
        if prev is not None:
            for a in (0, 1): assert e[a + 2] != prev[a + 2] or e[a] < prev[a] + 1e-8
        prev = e
dw = partial_wave(1, Esr)
for name, ws in (("SR x1 + Dirac p1/2", pw[:1] + [dw]), ("SR x2 + Dirac p1/2", pw[:2] + [dw]),
                 ("2p-5p + SR x2 + Dirac p1/2", cw + pw[:2] + [dw])):
    e = restricted(ws, R); row(name, e)
    assert abs(e[0]) < 0.2 * abs(err1[0])
assert e[2:] == (4, 4) and min(e[:2]) > -1e-8
print("ALL CHECKS PASSED")
```

Running it gives:

```
Z = 82, Z alpha = 0.59838, c = 274.0720, b = 2.1833e-03 bohr
R = 2.5 bohr, nuclear radius Rn = 1.3436e-04 bohr, SCF electrons = 82.00000
bare nucleus 2p1/2: splines -1915.36244, Sommerfeld -1915.36244 Ry
bare nucleus 2p3/2: splines -1720.40317, Sommerfeld -1720.40317 Ry
6p1/2: E = -0.354282 Ry (ODE -0.354282); exponent 0.8012, numerical 0.8026
6p SR: E = -0.269932 Ry (ODE -0.269932); exponent 1.6254, numerical 1.6256
6p3/2: E = -0.243557 Ry (ODE -0.243557); exponent 1.9084, numerical 1.9082
p1/2 Q/P near origin: formula 3.0101, numerical 3.0054
zeta = 29.7617 mRy, -dE/dk = 29.7620 mRy
share of zeta: r<b 0.0112, r<0.05 bohr 0.9558, r>R 0.00004
Dirac splitting = 110.725 mRy = 1.5065 eV
first order 3 zeta = 89.285 mRy = 1.2148 eV, error -19.36 %
first-order level errors: p1/2 +24.826, p3/2 +3.387 mRy
second-order coefficient: sum -3.9326, finite difference -3.9330 mRy
p1/2 second order from 2p,3p,4p,5p (mRy): +4.960 +5.199 +6.299 +9.206
p1/2 second order, states 0 to 2 Ry above: -7.584 mRy
p1/2 second order, states 2 to 20 Ry above: -8.403 mRy
p1/2 second order, states 20 to 1000 Ry above: -13.729 mRy
p1/2 second order, states 1000 to inf Ry above: -11.679 mRy
p1/2 beyond second order: -9.096 mRy
finite nucleus p1/2 exponents: P 1.9983, Q 0.9991; splitting change -0.0557 mRy
columns: lower roots(j=1/2,3/2), err p1/2, err p3/2, splitting (mRy), error (%)
SR shape inside 4.000e-05 bohr: 44 +0.0034 +0.0000 110.722 -0.00
SR shape inside 1.344e-04 bohr: 44 +0.0230 +0.0000 110.702 -0.02
SR shape inside 2.183e-03 bohr: 44 +1.4102 +0.0113 109.326 -1.26
SR shape inside 1.000e-02 bohr: 44 +7.7118 +0.3478 103.361 -6.65
SR shape inside 5.000e-02 bohr: 44 +29.9394 +4.5889 85.374 -22.89
SR shape inside 2.500e-01 bohr: 22 +3.0173 -0.4329 107.275 -3.12
SR shape inside 1.000e+00 bohr: 11 +35.1210 +6.4554 82.059 -25.89
SR shape inside 2.500e+00 bohr: 00 +19.6918 +2.0785 93.112 -15.91
r0 = 4.000e-05: |P| = 2.0238e-04 bohr^-1/2, formula 3.4676e-06, numerical 3.3690e-06 Ry
r0 = 1.344e-04: |P| = 5.4671e-04 bohr^-1/2, formula 2.5306e-05, numerical 2.3005e-05 Ry
log-derivative penalty d = 0.20896
SR 2p..5p levels (Ry): -990.106 -229.996 -47.241 -6.290
partial-wave energies above SR 6p (Ry): 0 2 6 14
SR x1: 00 +19.6918 +2.0785 93.112 -15.91
SR x2: 00 +11.9915 +0.6930 99.426 -10.20
SR x3: 00 +6.2975 -0.0395 104.388 -5.72
SR x4: 00 +4.6873 -0.2226 105.815 -4.43
5p + SR x1: 11 +29.2202 +4.4020 85.907 -22.41
5p + SR x2: 11 +23.1771 +2.6707 90.219 -18.52
5p + SR x3: 11 +20.1373 +2.0231 92.611 -16.36
5p + SR x4: 11 +17.6102 +1.5468 94.661 -14.51
2p-5p + SR x1: 44 +40.2029 +9.4224 79.944 -27.80
2p-5p + SR x2: 44 +36.3595 +7.0952 81.461 -26.43
2p-5p + SR x3: 44 +34.4972 +6.2392 82.467 -25.52
2p-5p + SR x4: 44 +32.9768 +5.6132 83.361 -24.71
SR x1 + Dirac p1/2: 00 +0.3225 +0.1174 110.520 -0.19
SR x2 + Dirac p1/2: 00 +0.0054 -0.0149 110.705 -0.02
2p-5p + SR x2 + Dirac p1/2: 44 +0.0069 +0.4563 111.174 +0.41
ALL CHECKS PASSED
```
